# Low Fermi-level state density and low Gilbert damping in cobalt-iron: verification in Python

```python
"""Rigid-band torque-correlation damping of a bcc d-band ferromagnet.

Result under test:
  alpha = (pi g / m) * k-average of sum_nm |T_nm|^2 A_n(E_F) A_m(E_F)
  T = (i/2)[sigma_y, H_so]: torque operator for a turn of the magnetisation
  A_n: Lorentzian of half-width gamma = hbar/(2 tau), m: moment in mu_B
The claim examined is that a low state density n(E_F) goes with low alpha.
Energies are in eV, state densities in states/eV/atom. Spin is the outer
index and the five d orbitals the inner index of every 10 x 10 matrix.
"""
import numpy as np
from scipy import constants

G_FACTOR = 2.0
DD_SIGMA, DD_PI, DD_DELTA = -0.60, 0.40, -0.10
SPLIT = 2.0
XI = 0.05
GAMMA = 0.05
N_PARENT = 7.0

# d orbitals as orthonormal traceless quadratic forms: xy, yz, zx, x2-y2, z2
forms = np.zeros((5, 3, 3))
for orb, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    forms[orb, i, j] = forms[orb, j, i] = 1 / np.sqrt(2)
forms[3] = np.diag([1, -1, 0]) / np.sqrt(2)
forms[4] = np.diag([-1, -1, 2]) / np.sqrt(6)

levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
L = np.zeros((3, 5, 5), complex)
for axis in range(3):
    gen = -levi[axis]
    for a in range(5):
        turned = gen @ forms[a] - forms[a] @ gen
        for b in range(5):
            L[axis, b, a] = 1j * np.trace(forms[b] @ turned)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
SX, SY, SZ = [np.kron(p, np.eye(5)) for p in pauli]
H_SO = 0.5 * XI * sum(np.kron(pauli[i], L[i]) for i in range(3))
TORQUE = 0.5j * (SY @ H_SO - H_SO @ SY)
assert np.allclose(TORQUE, 0.5 * XI * (np.kron(pauli[2], L[0])
                                       - np.kron(pauli[0], L[2])))


def hopping(direction):
    """Two-centre d-d hopping from projectors on |m| = 0, 1, 2 about a bond."""
    l_bond = np.tensordot(direction, L, axes=1)
    x, one = l_bond @ l_bond, np.eye(5)
    p0 = (one - x) @ (4 * one - x) / 4
    p1 = x @ (4 * one - x) / 3
    p2 = x @ (x - one) / 12
    return (DD_SIGMA * p0 + DD_PI * p1 + DD_DELTA * p2).real


# Slater-Koster xy-xy element along a body diagonal
diagonal = np.ones(3) / np.sqrt(3)
assert np.isclose(hopping(diagonal)[0, 0],
                  DD_SIGMA / 3 + 2 * DD_PI / 9 + 4 * DD_DELTA / 9)

# neighbour vectors in units of the cubic lattice constant
near = [np.array([a, b, c]) / 2 for a in (-1, 1) for b in (-1, 1)
        for c in (-1, 1)]
second = [s * np.eye(3)[i] for i in range(3) for s in (-1, 1)]
sites = np.array(near + second)
hops = []
for site in sites:
    dist = np.linalg.norm(site)
    hops.append(hopping(site / dist) * (np.sqrt(0.75) / dist) ** 5)
hops = np.array(hops)


def orbital_h(kpts):
    return np.tensordot(np.cos(kpts @ sites.T), hops, axes=1)


def solve_bands(mesh, split, shift):
    """Bands, torque weights and spin on a shifted mesh of the bcc zone."""
    ticks = [(np.arange(mesh) + s) / mesh for s in shift]
    frac = np.stack(np.meshgrid(*ticks, indexing="ij"), -1).reshape(-1, 3)
    recip = 2 * np.pi * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
    h_orb = orbital_h(frac @ recip)
    ham = np.zeros((len(frac), 10, 10), complex)
    ham[:, :5, :5] = h_orb
    ham[:, 5:, 5:] = h_orb
    ham += H_SO - 0.5 * split * SZ
    energy, vec = np.linalg.eigh(ham)
    t_band = vec.conj().transpose(0, 2, 1) @ (TORQUE @ vec)
    up = np.sum(np.abs(vec[:, :5, :]) ** 2, axis=1)
    order = np.argsort(energy, axis=None)
    return {"e": energy, "w": np.abs(t_band) ** 2, "up": up,
            "sorted": energy.ravel()[order],
            "spin": np.cumsum((2 * up - 1).ravel()[order]), "nk": len(frac)}


def evaluate(bands, electrons, gamma=GAMMA):
    """Fermi level, moment, state densities and damping at one filling."""
    count = int(round(electrons * bands["nk"]))
    fermi = 0.5 * (bands["sorted"][count - 1] + bands["sorted"][count])
    moment = bands["spin"][count - 1] / bands["nk"]
    spec = gamma / np.pi / ((fermi - bands["e"]) ** 2 + gamma ** 2)
    diag = np.einsum("knn->kn", bands["w"])
    pair = spec * (bands["w"] @ spec[:, :, None])[:, :, 0]
    pref = np.pi * G_FACTOR / moment
    total = pref * pair.sum() / bands["nk"]
    intra = pref * (diag * spec ** 2).sum() / bands["nk"]
    dos = spec.sum() / bands["nk"]
    dos_up = (spec * bands["up"]).sum() / bands["nk"]
    return {"ef": fermi, "m": moment, "n": dos, "nup": dos_up,
            "ndn": dos - dos_up, "a": total, "intra": intra,
            "inter": total - intra}


# Test: slopes of the bands when the exchange field itself is turned
k_test = np.array([[1.1, 0.7, 2.3]])
h_spinless = np.kron(np.eye(2), orbital_h(k_test)[0])


def h_turned_field(theta):
    field = np.cos(theta) * SZ + np.sin(theta) * SX
    return h_spinless - 0.5 * SPLIT * field + H_SO


step = 1e-4
e_test, v_test = np.linalg.eigh(h_turned_field(0.0))
slope = (np.linalg.eigvalsh(h_turned_field(step))
         - np.linalg.eigvalsh(h_turned_field(-step))) / (2 * step)
t_test = v_test.conj().T @ TORQUE @ v_test
slope_error = np.max(np.abs(slope - np.diag(t_test).real))
assert np.max(np.abs(slope)) > 1e-5
assert slope_error < 1e-6

# Test: friction from a relaxing density matrix, solved without eigenstates.
# A very high temperature is the limit in which both descriptions must agree.
KT = 20.0


def h_turned_orbit(theta):
    turn = np.cos(theta / 2) * np.eye(10) - 1j * np.sin(theta / 2) * SY
    return (h_spinless - 0.5 * SPLIT * SZ
            + turn.conj().T @ H_SO @ turn)


def equilibrium(ham):
    e, v = np.linalg.eigh(ham)
    return (v / (np.exp(e / KT) + 1)) @ v.conj().T


h0, rho0 = h_turned_orbit(0.0), equilibrium(h_turned_orbit(0.0))
fd = 1e-3
drive = (h_turned_orbit(fd) - h_turned_orbit(-fd)) / (2 * fd)
d_rho = (equilibrium(h_turned_orbit(fd))
         - equilibrium(h_turned_orbit(-fd))) / (2 * fd)
omega, relax = 1e-3, 2 * GAMMA
eye = np.eye(10)
liouville = np.kron(h0, eye) - np.kron(eye, h0.T)
source = -1j * (drive @ rho0 - rho0 @ drive) + relax * d_rho
response = np.linalg.solve((relax - 1j * omega) * np.eye(100)
                           + 1j * liouville, source.ravel()).reshape(10, 10)
friction_dynamic = -np.trace(drive @ response).imag / omega
grid = np.arange(-40, 40.005, 0.01)
lor = GAMMA / np.pi / ((grid[:, None] - e_test) ** 2 + GAMMA ** 2)
thermal = 1 / (4 * KT * np.cosh(grid / (2 * KT)) ** 2)
pair_grid = np.sum(lor * (lor @ (np.abs(t_test) ** 2).T), axis=1)
friction_formula = np.pi * np.sum(thermal * pair_grid) * 0.01
assert abs(friction_dynamic / friction_formula - 1) < 0.01

# Rigid-band scan: each cobalt atom adds one d electron
main = solve_bands(32, SPLIT, (0.13, 0.37, 0.71))
x_values = np.linspace(0, 1, 21)
scan = [evaluate(main, N_PARENT + x) for x in x_values]
dos = np.array([s["n"] for s in scan])
alpha = np.array([s["a"] for s in scan])
i_dos, i_alpha = int(np.argmin(dos)), int(np.argmin(alpha))
parent, low = scan[0], scan[i_dos]
correlation = np.corrcoef(np.log(dos), np.log(alpha))[0, 1]
assert 0 < i_dos < len(x_values) - 1
assert low["a"] < parent["a"]
assert low["nup"] < parent["nup"]
assert correlation > 0.5

# Test: second mesh; the tolerance covers sampling noise at this level width
other = solve_bands(26, SPLIT, (0.41, 0.83, 0.19))
mesh_error = max(abs(evaluate(other, N_PARENT + x_values[i])["a"]
                     / alpha[i] - 1) for i in (0, i_dos, 20))
assert mesh_error < 0.15

# Test: intraband part from states counted in a window around E_F.
# The tolerance covers k-sampling noise, the main part of the difference here,
# and the different shapes of window and Lorentzian.
half = 0.10
inside = np.abs(main["e"] - parent["ef"]) < half
t_diag = np.einsum("knn->kn", main["w"])
n_window = inside.sum() / main["nk"] / (2 * half)
t2_mean = t_diag[inside].mean()
intra_window = G_FACTOR * n_window * t2_mean / (2 * parent["m"] * GAMMA)
assert abs(intra_window / parent["intra"] - 1) < 0.30

# Control: same filling, smaller splitting, majority states return to E_F
SPLIT_CONTROL = 1.5
control_bands = solve_bands(26, SPLIT_CONTROL, (0.41, 0.83, 0.19))
control = evaluate(control_bands, N_PARENT + x_values[i_dos])
assert control["n"] > low["n"] and control["nup"] > low["nup"]
assert control["a"] > low["a"]

# Control: level width proportional to the state density
gamma_low = GAMMA * low["n"] / parent["n"]
scaled = evaluate(main, N_PARENT + x_values[i_dos], gamma_low)
assert scaled["intra"] > low["intra"]

tau_fs = constants.hbar / constants.e / (2 * GAMMA) * 1e15
print(f"dd sigma, pi, delta: {DD_SIGMA:.2f} {DD_PI:.2f} {DD_DELTA:.2f} eV")
print(f"exchange splitting {SPLIT:.1f} eV, spin-orbit xi {XI:.2f} eV")
print(f"half-width gamma {GAMMA:.2f} eV, lifetime tau {tau_fs:.2f} fs")
print(f"parent d electrons per atom {N_PARENT:.1f}, g factor {G_FACTOR:.1f}")
print(f"d band width without spin terms at zone point H: "
      f"{np.ptp(np.linalg.eigvalsh(orbital_h(np.array([[2*np.pi,0,0]]))[0])):.2f} eV")
print(f"largest band slope at test k: {np.max(np.abs(slope)):.3e} eV/rad")
print(f"largest slope error: {slope_error:.1e} eV/rad")
print(f"friction/hbar, density matrix: {friction_dynamic:.5e}")
print(f"friction/hbar, torque formula: {friction_formula:.5e}")
print("x; E_F (eV); m (mu_B); n, n_up, n_down (1/eV/atom);"
      " alpha, intra, inter (1e-3)")
for x, s in list(zip(x_values, scan))[::2]:
    print(f"{x:.2f} {s['ef']:7.3f} {s['m']:.3f} {s['n']:.3f} {s['nup']:.3f}"
          f" {s['ndn']:.3f} {1e3*s['a']:.3f} {1e3*s['intra']:.3f}"
          f" {1e3*s['inter']:.3f}")
print(f"x at lowest n: {x_values[i_dos]:.2f}, n = {low['n']:.3f} 1/eV/atom")
print(f"there: E_F {low['ef']:.3f} eV, m {low['m']:.3f} mu_B")
print(f"there: n_up {low['nup']:.3f}, n_down {low['ndn']:.3f} 1/eV/atom")
print(f"there: alpha {1e3*low['a']:.3f}e-3, intra {1e3*low['intra']:.3f}e-3,"
      f" inter {1e3*low['inter']:.3f}e-3")
print(f"x at lowest alpha: {x_values[i_alpha]:.2f},"
      f" alpha = {1e3*alpha[i_alpha]:.3f}e-3")
print(f"correlation of ln n and ln alpha over scan: {correlation:.3f}")
ratio_a, ratio_n = parent["a"] / low["a"], parent["n"] / low["n"]
ratio_m = low["m"] / parent["m"]
ratio_w = ratio_a / ratio_n / ratio_m
print(f"parent/lowest-n ratios: alpha {ratio_a:.3f}, n {ratio_n:.3f},"
      f" w {ratio_w:.3f}, 1/m {ratio_m:.3f}")
print(f"their logarithms: {np.log(ratio_a):.3f}, {np.log(ratio_n):.3f},"
      f" {np.log(ratio_w):.3f}, {np.log(ratio_m):.3f}")
print(f"window at parent E_F: n {n_window:.3f} 1/eV/atom,"
      f" mean T_nn^2 {t2_mean:.3e} eV^2")
print(f"parent intraband alpha: window {1e3*intra_window:.3f}e-3,"
      f" Lorentzian {1e3*parent['intra']:.3f}e-3")
print(f"control splitting {SPLIT_CONTROL:.1f} eV: n {control['n']:.3f},"
      f" n_up {control['nup']:.3f} 1/eV/atom, m {control['m']:.3f} mu_B")
print(f"control alpha: {1e3*control['a']:.3f}e-3")
print(f"gamma scaled with n: {gamma_low:.4f} eV,"
      f" alpha {1e3*scaled['a']:.3f}e-3")
print(f"scaled gamma: intra {1e3*scaled['intra']:.3f}e-3,"
      f" inter {1e3*scaled['inter']:.3f}e-3")
print(f"largest relative change of alpha between meshes: {mesh_error:.3f}")
print("every check passed")
```

Running it gives:

```
dd sigma, pi, delta: -0.60 0.40 -0.10 eV
exchange splitting 2.0 eV, spin-orbit xi 0.05 eV
half-width gamma 0.05 eV, lifetime tau 6.58 fs
parent d electrons per atom 7.0, g factor 2.0
d band width without spin terms at zone point H: 4.82 eV
largest band slope at test k: 1.600e-02 eV/rad
largest slope error: 1.3e-10 eV/rad
friction/hbar, density matrix: 2.29193e-04
friction/hbar, torque formula: 2.29193e-04
x; E_F (eV); m (mu_B); n, n_up, n_down (1/eV/atom); alpha, intra, inter (1e-3)
0.00   0.811 2.820 1.356 0.830 0.526 0.692 0.099 0.594
0.10   0.878 2.851 1.208 0.625 0.583 0.565 0.073 0.492
0.20   1.003 2.798 0.844 0.157 0.687 0.302 0.054 0.248
0.30   1.148 2.698 0.849 0.069 0.779 0.410 0.062 0.348
0.40   1.274 2.598 0.959 0.047 0.913 0.518 0.054 0.464
0.50   1.380 2.498 1.119 0.036 1.082 0.600 0.060 0.540
0.60   1.471 2.399 1.320 0.030 1.290 0.735 0.064 0.670
0.70   1.546 2.299 1.551 0.027 1.524 0.891 0.073 0.818
0.80   1.607 2.199 1.813 0.024 1.789 1.151 0.104 1.047
0.90   1.659 2.099 2.095 0.023 2.072 1.488 0.152 1.336
1.00   1.702 1.999 2.352 0.022 2.330 1.897 0.219 1.678
x at lowest n: 0.25, n = 0.825 1/eV/atom
there: E_F 1.078 eV, m 2.748 mu_B
there: n_up 0.095, n_down 0.730 1/eV/atom
there: alpha 0.331e-3, intra 0.059e-3, inter 0.272e-3
x at lowest alpha: 0.20, alpha = 0.302e-3
correlation of ln n and ln alpha over scan: 0.982
parent/lowest-n ratios: alpha 2.094, n 1.644, w 1.307, 1/m 0.975
their logarithms: 0.739, 0.497, 0.268, -0.026
window at parent E_F: n 1.380 1/eV/atom, mean T_nn^2 9.315e-06 eV^2
parent intraband alpha: window 0.091e-3, Lorentzian 0.099e-3
control splitting 1.5 eV: n 1.780, n_up 0.883 1/eV/atom, m 2.474 mu_B
control alpha: 1.202e-3
gamma scaled with n: 0.0304 eV, alpha 0.285e-3
scaled gamma: intra 0.096e-3, inter 0.188e-3
largest relative change of alpha between meshes: 0.042
every check passed
```
